# Final Grain Density for Constant Nucleation and Growth in Two Dimensions: a program that tests the result

```python
"""Final grain density for two-dimensional nucleation and growth.

Result under test: N = Gamma(4/3) * (3/pi)**(1/3) * (I/v)**(2/3)
  I : nucleation rate per untransformed area (nm^-2 s^-1), constant
  v : radial growth speed (nm/s), constant and equal for all grains
  N : number of grains per area after complete transformation (nm^-2)
Untransformed fraction: U(t) = exp(-kappa t^3), kappa = pi I v^2 / 3.
Simulations decide the fate of every candidate nucleus from birth times and
distances, except for unequal growth speeds, where grains grow on a grid.
"""
import heapq
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge
from scipy.integrate import quad
from scipy.special import gamma, gammainc

rng = np.random.default_rng(12345)
PREFACTOR = gamma(4 / 3) * (3 / np.pi) ** (1 / 3)


def density(rate, speed):
    return PREFACTOR * (rate / speed) ** (2 / 3)


def candidates(rate, speed, box, levels=None, thickness=0.0):
    """Poisson candidates in a periodic box; z on given levels or uniform."""
    horizon = 2.6 * (rate * speed**2) ** (-1 / 3)
    n = rng.poisson(rate * box**2 * horizon)
    xyz = np.zeros((n, 3))
    xyz[:, :2] = rng.uniform(0, box, (n, 2))
    if levels is None:
        xyz[:, 2] = rng.uniform(0, thickness, n)
    else:
        xyz[:, 2] = rng.choice(levels, n)
    return rng.uniform(0, horizon, n), xyz


def keep_real(birth, xyz, speed, box):
    """Discard candidates born inside an existing grain."""
    order = np.argsort(birth)
    T = np.empty(len(birth))
    X, Y, Z = np.empty((3, len(birth)))
    m = 0
    for i in order:
        t = birth[i]
        x, y, z = xyz[i]
        dx = np.abs(X[:m] - x)
        dy = np.abs(Y[:m] - y)
        dx = np.minimum(dx, box - dx)
        dy = np.minimum(dy, box - dy)
        dz = Z[:m] - z
        reach = speed * (t - T[:m])
        if not np.any(dx * dx + dy * dy + dz * dz < reach * reach):
            T[m], X[m], Y[m], Z[m] = t, x, y, z
            m += 1
    return T[:m].copy(), np.column_stack((X[:m], Y[:m], Z[:m]))


def first_arrival(points, height, birth, xyz, speed, box):
    """Time and index of the grain that first reaches each point."""
    times, owners = [], []
    for start in range(0, len(points), 2000):
        p = points[start:start + 2000]
        dx = np.abs(p[:, :1] - xyz[:, 0])
        dy = np.abs(p[:, 1:2] - xyz[:, 1])
        dx = np.minimum(dx, box - dx)
        dy = np.minimum(dy, box - dy)
        dist = np.sqrt(dx * dx + dy * dy + (height - xyz[:, 2]) ** 2)
        arrival = birth + dist / speed
        own = np.argmin(arrival, axis=1)
        owners.append(own)
        times.append(arrival[np.arange(len(p)), own])
    return np.concatenate(times), np.concatenate(owners)


# ---------------- worked example: round model parameters ----------------
I0, v0 = 2e-4, 1.0                 # nm^-2 s^-1, nm/s
film, anneal, T_anneal = 10.0, 30.0, 723.0   # nm, s, K
kappa = np.pi * I0 * v0**2 / 3
N0 = density(I0, v0)
box = 600.0

# the time integral, by quadrature
N_quad = I0 * quad(lambda t: np.exp(-kappa * t**3), 0, 80)[0]
assert abs(N_quad / N0 - 1) < 1e-7

# ---------------- main simulation ----------------
runs, t_check, t_birth = 24, (10.0, 15.0, 20.0), 10.0
total, early, arrivals, windows = 0, 0, [], []
for _ in range(runs):
    T, P = keep_real(*candidates(I0, v0, box, [0.0]), v0, box)
    total += len(T)
    early += np.sum(T < t_birth)
    pts = rng.uniform(0, box, (1000, 2))
    arr, own = first_arrival(pts, 0.0, T, P, v0, box)
    arrivals.append(arr)
    # every point on the straight line to the nucleus has the same owner
    step = (P[own, :2] - pts + box / 2) % box - box / 2
    between = (pts + rng.uniform(0, 1, (1000, 1)) * step) % box
    assert np.array_equal(
        first_arrival(between, 0.0, T, P, v0, box)[1], own)
    windows.append(np.histogram2d(P[:, 0], P[:, 1], bins=6,
                                  range=[[0, box], [0, box]])[0].ravel())
N_sim = total / (runs * box**2)
arrivals = np.concatenate(arrivals)
windows = np.concatenate(windows)
# tolerance: about three Poisson standard errors of the total count
assert abs(N_sim / N0 - 1) < 0.02
U_sim = [np.mean(arrivals > t) for t in t_check]
U_law = [np.exp(-kappa * t**3) for t in t_check]
assert np.allclose(U_sim, U_law, atol=0.015)
share_sim = early / total
share_law = gammainc(1 / 3, kappa * t_birth**3)
assert abs(share_sim - share_law) < 0.015
assert windows.var() < windows.mean()      # more regular than Poisson


def simulated_density(make, speed, side, repeats=8):
    count = sum(len(keep_real(*make(), speed, side)[0])
                for _ in range(repeats))
    return count / (repeats * side**2)


# ---------------- both exponents ----------------
N_rate8 = simulated_density(
    lambda: candidates(8 * I0, v0, box / 2, [0.0]), v0, box / 2, 24)
N_speed8 = simulated_density(
    lambda: candidates(I0, 8 * v0, 2 * box, [0.0]), 8 * v0, 2 * box)
exp_rate = np.log(N_rate8 / N_sim) / np.log(8)
exp_speed = np.log(N_speed8 / N_sim) / np.log(8)
assert abs(exp_rate - 2 / 3) < 0.02 and abs(exp_speed + 2 / 3) < 0.02

# ---------------- neglected effect: film thickness ----------------
dt = 0.1
t_mid = (np.arange(600) + 0.5) * dt


def slab_density(z):
    """Total areal rate I0 shared equally among the depths z."""
    s = np.abs(z[:, None] - z[None, :])[None]
    t = t_mid[:, None, None]
    cone = np.where(t > s / v0, v0**2 * t**3 / 3 - s**2 * t
                    + 2 * s**3 / (3 * v0), 0.0)
    expected = np.pi * I0 * cone.mean(axis=2)
    return I0 * dt * np.exp(-expected).mean(axis=1).sum()


assert abs(slab_density(np.array([0.0])) / N0 - 1) < 1e-4
N_faces = slab_density(np.array([0.0, film]))
N_bulk = slab_density((np.arange(30) + 0.5) * film / 30)
N_faces_sim = simulated_density(
    lambda: candidates(I0, v0, box, [0.0, film]), v0, box)
N_bulk_sim = simulated_density(
    lambda: candidates(I0, v0, box, None, film), v0, box)
assert abs(N_faces_sim / N_faces - 1) < 0.03
assert abs(N_bulk_sim / N_bulk - 1) < 0.03

# nuclei on the bottom face only: grains seen on each face (1 nm pixels)
small = 300.0
axis = np.arange(300) + 0.5
pixels = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
born = seen_bottom = seen_top = 0
for _ in range(3):
    T, P = keep_real(*candidates(I0, v0, small, [0.0]), v0, small)
    born += len(T)
    seen_bottom += len(np.unique(
        first_arrival(pixels, 0.0, T, P, v0, small)[1]))
    seen_top += len(np.unique(
        first_arrival(pixels, film, T, P, v0, small)[1]))
assert seen_bottom > 0.95 * born     # the rest cover no pixel centre
assert seen_top < seen_bottom

# ---------------- neglected effect: transient nucleation ----------------
tau = 5.0
lost = (tau * t_mid**2 - 2 * tau**2 * t_mid
        + 2 * tau**3 * (1 - np.exp(-t_mid / tau)))
N_trans = I0 * dt * np.sum((1 - np.exp(-t_mid / tau)) * np.exp(
    -np.pi * I0 * v0**2 * (t_mid**3 / 3 - lost)))


def transient_candidates():
    b, p = candidates(I0, v0, box, [0.0])
    ok = rng.uniform(size=len(b)) < 1 - np.exp(-b / tau)
    return b[ok], p[ok]


N_trans_sim = simulated_density(transient_candidates, v0, box)
assert abs(N_trans_sim / N_trans - 1) < 0.03

# ---------------- neglected effect: crystallites present at t = 0 --------
n_start = 5e-4
N_seeded = n_start + I0 * dt * np.sum(np.exp(
    -np.pi * n_start * v0**2 * t_mid**2 - kappa * t_mid**3))


def seeded_candidates():
    b, p = candidates(I0, v0, box, [0.0])
    m = rng.poisson(n_start * box**2)
    q = np.zeros((m, 3))
    q[:, :2] = rng.uniform(0, box, (m, 2))
    return np.concatenate((np.zeros(m), b)), np.vstack((q, p))


N_seeded_sim = simulated_density(seeded_candidates, v0, box)
assert abs(N_seeded_sim / N_seeded - 1) < 0.03

# ---------------- neglected effect: unequal growth speeds ----------------
spread, cells, pitch = 0.2, 150, 2.0
moves = [(a, b, pitch * np.hypot(a, b)) for a in (-1, 0, 1)
         for b in (-1, 0, 1) if a or b]


def grid_count(birth, sites, speeds):
    """Growth on a grid in which grains really block one another."""
    heap = [(float(t), int(i), int(j), float(s), True)
            for t, (i, j), s in zip(birth, sites, speeds)]
    heapq.heapify(heap)
    taken = np.zeros((cells, cells), bool).tolist()
    count = 0
    while heap:
        t, i, j, s, is_birth = heapq.heappop(heap)
        if taken[i][j]:
            continue
        taken[i][j] = True
        count += is_birth
        for a, b, d in moves:
            p, q = (i + a) % cells, (j + b) % cells
            if not taken[p][q]:
                heapq.heappush(heap, (t + d / s, p, q, s, False))
    return count


grid = np.zeros(4, int)              # fast, mixed, equal, slow
for _ in range(2):
    n = rng.poisson(I0 * (cells * pitch) ** 2 * 50.0)
    b, sites = rng.uniform(0, 50.0, n), rng.integers(0, cells, (n, 2))
    one = np.full(n, v0)
    mixed = v0 * rng.choice([1 - spread, 1 + spread], n)
    c = [grid_count(b, sites, s) for s in
         (one * (1 + spread), mixed, one, one * (1 - spread))]
    assert c[0] <= c[1] <= c[3]
    grid += c
N_fast = density(I0, v0 * (1 + spread))
N_slow = density(I0, v0 * (1 - spread))

# ---------------- neglected effects: temperature, coarsening -------------
E_nuc, E_grow, dT = 3.0, 2.0, 10.0   # eV, eV, K
shift = e_charge / k_boltzmann * (1 / T_anneal - 1 / (T_anneal + dT))
N_hot = density(I0 * np.exp(E_nuc * shift), v0 * np.exp(E_grow * shift))
diameter = np.sqrt(4 / (np.pi * N0))
# diameter^2 grows as K t; K that removes 10 % of the grains in the anneal
K_coarse = diameter**2 * (1 / 0.9 - 1) / anneal


def change(n):
    return 100 * (n / N0 - 1)


print(f"Gamma(4/3) = {gamma(4/3):.5f}; (3/pi)^(1/3) = {(3/np.pi)**(1/3):.5f}")
print(f"prefactor, formula = {PREFACTOR:.5f}")
print(f"prefactor, simulation = {N_sim/(I0/v0)**(2/3):.4f}"
      f" from {total} grains")
print(f"simulated exponent of I = {exp_rate:.3f}, of v = {exp_speed:.3f}")
print(f"nucleation rate I = {I0:.1e} nm^-2 s^-1")
print(f"growth speed v = {v0:.1f} nm/s")
print(f"film thickness = {film:.0f} nm; anneal = {anneal:.0f} s"
      f" at {T_anneal:.0f} K")
print(f"I/v = {I0/v0:.1e} nm^-3; (I/v)^(2/3) = {(I0/v0)**(2/3):.4e} nm^-2")
print(f"time scale (I v^2)^(-1/3) = {(I0*v0**2)**(-1/3):.2f} s")
print(f"kappa = {kappa:.4e} s^-3")
print(f"grain density N = {N0:.4e} nm^-2 = {N0*1e14:.3e} cm^-2")
print(f"mean grain area = {1/N0:.1f} nm^2")
print(f"equivalent grain diameter = {diameter:.2f} nm")
for t, a, b_ in zip(t_check, U_law, U_sim):
    print(f"untransformed at {t:.0f} s: formula {a:.4f}, simulation {b_:.4f}")
print(f"untransformed after anneal = {100*np.exp(-kappa*anneal**3):.3f} %")
print(f"time to 99 % transformed = {(np.log(100)/kappa)**(1/3):.2f} s")
print(f"share of grains born by {t_birth:.0f} s: formula {share_law:.4f},"
      f" simulation {share_sim:.4f}")
print(f"share born by end of anneal = {gammainc(1/3, kappa*anneal**3):.5f}")
print(f"nuclei in 100 nm x 100 nm: formula mean {N0*1e4:.2f}")
print(f"  simulated mean {windows.mean():.2f}, std {windows.std():.2f};"
      f" Poisson std {np.sqrt(N0*1e4):.2f}")
print("Changes of N from neglected effects (formula; simulation):")
print(f"nuclei on both faces, same total rate: {change(N_faces):+.1f} %;"
      f" {change(N_faces_sim):+.1f} %")
print(f"nuclei throughout film, same total rate: {change(N_bulk):+.1f} %;"
      f" {change(N_bulk_sim):+.1f} %")
print(f"nuclei on bottom face only, {born} grains born:")
print(f"  seen on bottom {seen_bottom}, on top {seen_top} (1 nm pixels);"
      f" top/bottom {seen_top/seen_bottom:.3f}")
print(f"rate build-up time {tau:.0f} s: {change(N_trans):+.1f} %;"
      f" {change(N_trans_sim):+.1f} %")
print(f"initial crystallites {n_start:.0e} nm^-2: {change(N_seeded):+.1f} %;"
      f" {change(N_seeded_sim):+.1f} %")
print(f"speeds within +-{100*spread:.0f} %: bounds {change(N_fast):+.1f} %"
      f" and {change(N_slow):+.1f} %")
print(f"  grid counts: all fast {grid[0]}, mixed {grid[1]},"
      f" equal {grid[2]}, all slow {grid[3]}")
print(f"activation energies: nucleation {E_nuc:.1f} eV, growth {E_grow:.1f} eV")
print(f"anneal hotter by {dT:.0f} K: {change(N_hot):+.1f} %")
print(f"coarsening constant for 10 % loss in anneal = {K_coarse:.2f} nm^2/s")
print("PASS")
```

It prints:

```
Gamma(4/3) = 0.89298; (3/pi)^(1/3) = 0.98475
prefactor, formula = 0.87936
prefactor, simulation = 0.8810 from 26032 grains
simulated exponent of I = 0.669, of v = -0.670
nucleation rate I = 2.0e-04 nm^-2 s^-1
growth speed v = 1.0 nm/s
film thickness = 10 nm; anneal = 30 s at 723 K
I/v = 2.0e-04 nm^-3; (I/v)^(2/3) = 3.4200e-03 nm^-2
time scale (I v^2)^(-1/3) = 17.10 s
kappa = 2.0944e-04 s^-3
grain density N = 3.0074e-03 nm^-2 = 3.007e+11 cm^-2
mean grain area = 332.5 nm^2
equivalent grain diameter = 20.58 nm
untransformed at 10 s: formula 0.8110, simulation 0.8104
untransformed at 15 s: formula 0.4932, simulation 0.4898
untransformed at 20 s: formula 0.1872, simulation 0.1835
untransformed after anneal = 0.350 %
time to 99 % transformed = 28.02 s
share of grains born by 10 s: formula 0.6322, simulation 0.6334
share born by end of anneal = 0.99963
nuclei in 100 nm x 100 nm: formula mean 30.07
  simulated mean 30.13, std 4.28; Poisson std 5.48
Changes of N from neglected effects (formula; simulation):
nuclei on both faces, same total rate: +12.7 %; +10.9 %
nuclei throughout film, same total rate: +5.8 %; +5.0 %
nuclei on bottom face only, 848 grains born:
  seen on bottom 847, on top 673 (1 nm pixels); top/bottom 0.795
rate build-up time 5 s: -7.7 %; -7.2 %
initial crystallites 5e-04 nm^-2: +2.8 %; +2.8 %
speeds within +-20 %: bounds -11.4 % and +16.0 %
  grid counts: all fast 534, mixed 594, equal 591, all slow 691
activation energies: nucleation 3.0 eV, growth 2.0 eV
anneal hotter by 10 K: +15.7 %
coarsening constant for 10 % loss in anneal = 1.57 nm^2/s
PASS
```
